# Classical red shift versus the quantum fundamental of a Morse oscillator: a numerical check

```python
# Morse oscillator H = p^2/2m + D(1-exp(-a x))^2, w0 = a sqrt(2D/m), xe = hbar w0/(4D),
# tau = kT/D, u = 1 - w/w0 (relative red shift), s = 1 - u, I = action/(2 pi).
# Under test: orbit frequency w = w0 sqrt(1-E/D); velocity harmonics (2w/a) r^n,
# r^2 = (1-s)/(1+s); canonical velocity-spectrum fundamental band
# S1 ~ s^2 (1-s)/(1+s) exp(-(1-s^2)/tau): peak (tau/2)(1-tau/4), centroid tau(1+3tau/4),
# unweighted mean (tau/2)(1+tau), FWHM 1.223 tau.  Quantum 0->1 shift 2 xe, quantum
# centroid ~ 2 xe coth(hbar w0/2kT).  Reduced units: m = a = w0 = 1, D = 1/2, hbar = 2 xe.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import roots_legendre, lambertw

CM = sc.h*sc.c*100.0                 # J per cm^-1
KB = sc.k/CM                         # cm^-1 per K
RADFS = 2*np.pi*sc.c*100.0*1e-15     # rad/fs per cm^-1
EMD = CM/(sc.u*1e10)                 # u A^2/fs^2 per cm^-1
MEV = CM/sc.e*1e3
we, D, mass = 4000.0, 40000.0, 1.0
a = we*RADFS*np.sqrt(mass/(2*D*EMD))  # 1/Angstrom
xe = we/(4*D)
gx, gw = roots_legendre(1000)

def orbit(E, m):
    """Integrate Newton's equation; return wavenumber and velocity sine coefficients."""
    def rhs(t, y):
        e = np.exp(-a*y[0])
        return [y[1], -2*a*D*EMD*(1-e)*e/m]
    def turn(t, y):
        return y[1]
    turn.terminal, turn.direction = True, -1
    y0 = [-np.log(1+np.sqrt(E/D))/a, 0.0]
    opt = dict(method="DOP853", rtol=1e-12, atol=1e-14)
    period = 2*solve_ivp(rhs, [0, 500], y0, events=turn, **opt).t_events[0][0]
    t = np.arange(256)*period/256
    v = solve_ivp(rhs, [0, period], y0, t_eval=t, **opt).y[1]
    return 2*np.pi/period/RADFS, -2*np.fft.fft(v).imag[1:6]/256

def action_over_hbar(E, m):
    k = np.sqrt(E/D)
    lo, hi = -np.log(1+k)/a, -np.log(1-k)/a
    phi = 0.5*np.pi*gx
    x = 0.5*(lo+hi)+0.5*(hi-lo)*np.sin(phi)
    p = np.sqrt(np.maximum(2*m*sc.u*CM*(E-D*(1-np.exp(-a*x))**2), 0))
    return np.sum(gw*p*np.cos(phi))*0.25*(hi-lo)*1e-10/sc.hbar

def dvr(B, depth, alpha, lo, hi, n):
    x = np.linspace(lo, hi, n); h = x[1]-x[0]
    d = np.subtract.outer(np.arange(n), np.arange(n))
    T = np.where(d == 0, np.pi**2/3, 2.0*(1-2*(np.abs(d) % 2))/np.maximum(d*d, 1))*B/h**2
    E, U = np.linalg.eigh(T+np.diag(depth*(1-np.exp(-alpha*x))**2))
    return E, np.einsum("in,i,in->n", U[:, :-1], x, U[:, 1:])**2

def quantum_centroid(E, x2, nlev, kT):
    E = E[:nlev]; p = np.exp(-(E-E[0])/kT); dE = np.diff(E)
    w = dE*(p[:-1]-p[1:])*x2[:nlev-1]
    return np.sum(w*dE)/np.sum(w)

def nodes(tau):
    z = 0.5*min(2/tau, 80.0)*(gx+1)
    return 0.5*tau*z, gw*np.exp(-(z-0.25*tau*z*z))

def centroid(tau, factor=lambda s: 1.0):
    u, b = nodes(tau); w = b*(1-u)**2*u/(2-u)*factor(1-u)
    return np.sum(w*u)/np.sum(w)

def mean_u(tau):
    u, b = nodes(tau)
    return np.sum(b*u)/np.sum(b)

def log_shape(z, tau):
    u = 0.5*tau*z
    return 2*np.log(1-u)+np.log(z/(2-u))-(z-0.25*tau*z*z)

def peak(tau):
    r = minimize_scalar(lambda z: -log_shape(z, tau), bounds=(0.2, 3.0),
                        method="bounded", options={"xatol": 1e-12})
    return 0.5*tau*r.x

def fwhm(tau):
    zp = 2*peak(tau)/tau
    g = lambda z: log_shape(z, tau)-log_shape(zp, tau)+np.log(2)
    return 0.5*tau*(brentq(g, zp, 10)-brentq(g, 1e-9, zp))

def vacf_formula(t, tau):
    u, b = nodes(tau); s = 1-u; r2 = u/(2-u)
    return sum(np.cos(n*np.outer(t, s)) @ (b*2*s*s*r2**n) for n in range(1, 11))/np.sum(b)

def md_ensemble(tau, dt=0.04, nstep=6000, sigma=40.0):
    """Boltzmann-weighted (x,p) grid, 4th-order symplectic MD, Gaussian-windowed spectrum."""
    kT = 0.5*tau; ecut = 25*kT; k = np.sqrt(2*ecut)
    X, P = np.meshgrid(np.linspace(-np.log(1+k), -np.log(1-k), 70), np.linspace(-k, k, 70))
    E = 0.5*P**2+0.5*(1-np.exp(-X))**2
    keep = E < ecut
    x, v, E = X[keep].copy(), P[keep].copy(), E[keep]
    w = np.exp(-E/kT); w /= w.sum(); wv = w*v
    w1 = 1/(2-2**(1/3)); w0 = 1-2*w1
    c = [w1/2, (w0+w1)/2, (w0+w1)/2]; d = [w1, w0, w1]
    C = np.empty(nstep+1); C[0] = wv @ v
    for i in range(1, nstep+1):
        for cj, dj in zip(c, d):
            x += cj*dt*v; e = np.exp(-x); v -= dj*dt*(1-e)*e
        x += 0.5*w1*dt*v
        C[i] = wv @ v
    t = dt*np.arange(nstep+1)
    f = C*np.exp(-0.5*(t/sigma)**2); f[0] *= 0.5
    om = np.linspace(0.5, 1.5, 401); S = np.cos(np.outer(om, t)) @ f
    return t, C, 1-np.sum(om*S)/np.sum(S), 1-np.sum(w*np.sqrt(1-2*E))

# single orbits, action and quantum levels for two masses
levels = {}
for m in (1.0, 2.0):
    wm = we*np.sqrt(mass/m)
    for eps in (0.01, 0.3, 0.8):
        nu, bn = orbit(eps*D, m); s = np.sqrt(1-eps); r = np.sqrt((1-s)/(1+s))
        assert abs(nu/(wm*s)-1) < 1e-8
        amp = 2*wm*RADFS*s/a
        assert np.max(np.abs(bn-amp*r**np.arange(1, 6))) < 1e-7*amp
        assert abs(action_over_hbar(eps*D, m)/(2*D/wm*(1-s))-1) < 1e-7
    B = sc.hbar**2/(2*m*sc.u*1e-20)/CM
    E, x2 = dvr(B, D, a, -1.2/a, 4.0/a, 300); n = np.arange(11)+0.5
    assert np.max(np.abs(E[:11]-(wm*n-wm**2/(4*D)*n*n))) < 1e-4
    levels[m] = (E, x2, wm)
E, x2, _ = levels[1.0]
qshift = we-(E[1]-E[0]); qshift2 = levels[2.0][2]-(levels[2.0][0][1]-levels[2.0][0][0])
assert abs(qshift-2*we*xe) < 1e-4 and abs(qshift2/qshift-0.5) < 1e-6
E_one = brentq(lambda e: action_over_hbar(e, mass)-1, 100, 20000, xtol=1e-9)
sh_one, sh_zpe = we-orbit(E_one, mass)[0], we-orbit(E[0], mass)[0]
assert abs(sh_one-qshift) < 1e-3 and abs(sh_zpe-0.5*qshift) < 1e-3

# low-temperature series; remainder is O(tau) times a coefficient of order one
t0 = 1e-3
assert abs((centroid(t0)/t0-1)/t0-0.75) < 0.01
assert abs((2*peak(t0)/t0-1)/t0+0.25) < 0.01
assert abs((2*mean_u(t0)/t0-1)/t0-1.0) < 0.01
wz = (lambertw(-0.5/np.e, 0)-lambertw(-0.5/np.e, -1)).real
assert abs(fwhm(t0)/(0.5*wz*t0)-1) < 5e-3

print(f"we = {we:.0f} cm^-1, D = {D:.0f} cm^-1, m = {mass:.0f} u")
print(f"a = {a:.4f} 1/A, xe = {xe:.4f}, we*xe = {we*xe:.1f} cm^-1")
print(f"w0 = {we*RADFS:.4f} rad/fs, harmonic period = {2*np.pi/(we*RADFS):.3f} fs")
print(f"DVR E0, E1, E2 = {E[0]:.2f}, {E[1]:.2f}, {E[2]:.2f} cm^-1")
print(f"quantum 0->1 = {E[1]-E[0]:.2f}, 1->2 = {E[2]-E[1]:.2f} cm^-1")
print(f"quantum 0->1 red shift = {qshift:.2f} cm^-1 = {qshift*MEV:.2f} meV")
print(f"orbit at E0 (I = {action_over_hbar(E[0], mass):.4f} hbar): shift = {sh_zpe:.2f} cm^-1")
print(f"orbit with I = hbar: E = {E_one:.2f} cm^-1, shift = {sh_one:.2f} cm^-1")
print(f"FWHM of z exp(-z) = {wz:.4f}, FWHM/(tau w0) = {0.5*wz:.4f}")

for T in (100.0, 300.0, 1000.0):
    kT = KB*T; tau = kT/D
    t, C, u_md, mean_md = md_ensemble(tau)
    assert abs(vacf_formula(np.zeros(1), tau)[0]/(0.5*tau)-1) < 1e-8
    # integrator frequency error ~0.07 dt^4, accumulated phase ~4e-5
    assert np.max(np.abs(C[::25]-vacf_formula(t[::25], tau))) < 5e-4*C[0]
    assert abs(u_md/centroid(tau)-1) < 1e-3
    assert abs(mean_md/mean_u(tau)-1) < 1e-6
    qc = we-quantum_centroid(E, x2, 11, kT); qf = 2*we*xe/np.tanh(we/(2*kT))
    assert abs(qc/qf-1) < 5e-3
    print(f"T = {T:.0f} K: kT = {kT:.2f} cm^-1, tau = {tau:.6f}, hbar w0/kT = {we/kT:.3f}")
    print(f"  peak shift = {we*peak(tau):.3f}, leading {we*tau/2:.3f}, series {we*tau/2*(1-tau/4):.3f} cm^-1")
    print(f"  centroid = {we*centroid(tau):.3f}, leading {we*tau:.3f}, series {we*tau*(1+0.75*tau):.3f} cm^-1")
    print(f"  MD centroid = {we*u_md:.3f}, unweighted mean = {we*mean_u(tau):.3f}, FWHM = {we*fwhm(tau):.3f} cm^-1")
    print(f"  quantum centroid = {qc:.3f}, coth form = {qf:.3f} cm^-1")
    print(f"  classical/quantum centroid = {we*centroid(tau)/qc:.4f}, leading {2*kT/we*np.tanh(we/(2*kT)):.4f}")

# 300 K: tail weight, quantum correction factors, mass
kT = KB*300; tau = kT/D; b = we/kT; u0 = centroid(tau)
sh = lambda z: np.exp(log_shape(z, tau)); zq = 4*xe/tau
tail = quad(sh, zq, 80, epsabs=0, epsrel=1e-9)[0]/quad(sh, 0, 80, points=[1, 5])[0]
u_std = centroid(tau, lambda s: np.tanh(0.5*b*s)/s)
u_sch = centroid(tau, lambda s: np.exp(0.5*b*(s-1))*(1-np.exp(-b*s))/s)
assert abs((u_std-u0)/(tau**2/2)-1) < 0.05
assert abs((u_sch-u0)/(-xe*tau+tau**2/2)-1) < 0.10
print(f"300 K centroid shift = {we*u0*MEV:.3f} meV, peak shift = {we*peak(tau)*MEV:.3f} meV")
print(f"300 K: z at quantum line = {zq:.2f}, band fraction at or below it = {tail:.2e}")
print(f"300 K centroid, harmonic/standard/Schofield = {we*u0:.3f}/{we*u_std:.3f}/{we*u_sch:.3f} cm^-1")
print(f"predicted changes, standard/Schofield = {we*tau**2/2:.3f}/{we*(tau**2/2-xe*tau):.3f} cm^-1")
print(f"m = 2 u: we = {levels[2.0][2]:.2f}, quantum shift = {qshift2:.2f}, 300 K centroid = {levels[2.0][2]*u0:.3f} cm^-1")

tc = brentq(lambda q: centroid(q)-2*xe, 0.01, 0.08); tp = brentq(lambda q: peak(q)-2*xe, 0.05, 0.15)
assert abs(tc*D/(we/2)-1) < 0.06 and abs(tp*D/we-1) < 0.06   # O(tau) corrections
print(f"centroid = 2 we xe at T = {tc*D/KB:.0f} K (leading {we/2/KB:.0f} K), FWHM = {we*fwhm(tc):.0f} cm^-1")
print(f"peak = 2 we xe at T = {tp*D/KB:.0f} K (leading {we/KB:.0f} K)")

# coth law and classical limit with small hbar, reduced units
err = {}
for xs in (0.002, 0.001):
    hb = 2*xs; Es, xs2 = dvr(hb*hb/2, 0.5, 1.0, -0.9, 2.2, 800); nl = int(np.sum(Es < 0.3))
    err[xs] = (1-quantum_centroid(Es, xs2, nl, 0.01)/hb)/centroid(0.02)-1
u_mid = 1-quantum_centroid(Es, xs2, nl, 0.001)/hb
assert abs(u_mid/(2*xs/np.tanh(1.0))-1) < 0.01
assert 0 < err[0.001] < 6e-3 and 3.7 < err[0.002]/err[0.001] < 4.3
print(f"xe = 0.001, hbar w0/kT = 2: quantum u = {u_mid:.6f}, coth form = {2*xs/np.tanh(1.0):.6f}")
print(f"tau = 0.02, quantum/classical - 1: xe 0.002 -> {err[0.002]:.5f}, xe 0.001 -> {err[0.001]:.5f}")
print(f"ratio of these errors = {err[0.002]/err[0.001]:.3f}")

# velocity Verlet frequency error from the linearized one-step map
dt_fs = 0.5; h = we*RADFS*dt_fs; dl = 1e-6
def verlet(x, v):
    F = lambda q: -(1-np.exp(-q))*np.exp(-q)
    v = v+0.5*h*F(x); x = x+h*v
    return np.array([x, v+0.5*h*F(x)])
M = np.column_stack([verlet(dl, 0)-verlet(-dl, 0), verlet(0, dl)-verlet(0, -dl)])/(2*dl)
blue = we*(abs(np.angle(np.linalg.eigvals(M)[0]))/h-1)
assert abs(blue/(we*h*h/24)-1) < 0.03   # next order is 0.11 (w0 dt)^2 relative
print(f"Verlet dt = {dt_fs} fs: w0 dt = {h:.4f}, blue shift = {blue:.2f}, leading {we*h*h/24:.2f} cm^-1")
print("checks complete")
```

Running it gives:

```
we = 4000 cm^-1, D = 40000 cm^-1, m = 1 u
a = 2.4356 1/A, xe = 0.0250, we*xe = 100.0 cm^-1
w0 = 0.7535 rad/fs, harmonic period = 8.339 fs
DVR E0, E1, E2 = 1975.00, 5775.00, 9375.00 cm^-1
quantum 0->1 = 3800.00, 1->2 = 3600.00 cm^-1
quantum 0->1 red shift = 200.00 cm^-1 = 24.80 meV
orbit at E0 (I = 0.5000 hbar): shift = 100.00 cm^-1
orbit with I = hbar: E = 3900.00 cm^-1, shift = 200.00 cm^-1
FWHM of z exp(-z) = 2.4464, FWHM/(tau w0) = 1.2232
T = 100 K: kT = 69.50 cm^-1, tau = 0.001738, hbar w0/kT = 57.551
  peak shift = 3.474, leading 3.475, series 3.474 cm^-1
  centroid = 6.959, leading 6.950, series 6.959 cm^-1
  MD centroid = 6.960, unweighted mean = 3.481, FWHM = 8.505 cm^-1
  quantum centroid = 200.000, coth form = 200.000 cm^-1
  classical/quantum centroid = 0.0348, leading 0.0348
T = 300 K: kT = 208.51 cm^-1, tau = 0.005213, hbar w0/kT = 19.184
  peak shift = 10.412, leading 10.426, series 10.412 cm^-1
  centroid = 20.933, leading 20.851, series 20.933 cm^-1
  MD centroid = 20.934, unweighted mean = 10.481, FWHM = 25.535 cm^-1
  quantum centroid = 200.000, coth form = 200.000 cm^-1
  classical/quantum centroid = 0.1047, leading 0.1043
T = 1000 K: kT = 695.03 cm^-1, tau = 0.017376, hbar w0/kT = 5.755
  peak shift = 34.596, leading 34.752, series 34.601 cm^-1
  centroid = 70.433, leading 69.503, series 70.409 cm^-1
  MD centroid = 70.434, unweighted mean = 35.384, FWHM = 85.333 cm^-1
  quantum centroid = 201.653, coth form = 201.271 cm^-1
  classical/quantum centroid = 0.3493, leading 0.3453
300 K centroid shift = 2.595 meV, peak shift = 1.291 meV
300 K: z at quantum line = 19.18, band fraction at or below it = 1.48e-07
300 K centroid, harmonic/standard/Schofield = 20.933/20.989/20.470 cm^-1
predicted changes, standard/Schofield = 0.054/-0.467 cm^-1
m = 2 u: we = 2828.43, quantum shift = 100.00, 300 K centroid = 14.802 cm^-1
centroid = 2 we xe at T = 2770 K (leading 2878 K), FWHM = 238 cm^-1
peak = 2 we xe at T = 5940 K (leading 5755 K)
xe = 0.001, hbar w0/kT = 2: quantum u = 0.002629, coth form = 0.002626
tau = 0.02, quantum/classical - 1: xe 0.002 -> 0.01316, xe 0.001 -> 0.00330
ratio of these errors = 3.991
Verlet dt = 0.5 fs: w0 dt = 0.3767, blue shift = 24.04, leading 23.65 cm^-1
checks complete
```
